# Long-axis fraction that matches a lamellar film to its substrate: verification in Python

```python
"""
Result under test: two film variants with in-plane repeats a_long and a_short
match a substrate repeat a_sub on average when the fraction of long cells is
    f = (a_sub - a_short) / (a_long - a_short).
The fraction counts cells; the fraction of length is f * a_long / a_sub.
An elastic film model (in-plane displacement only, rigid substrate, free top)
tests when this fraction is also the minimum of the elastic energy, for
upright walls between variants of equal height.
Cell lengths are in angstrom, film thickness and lamellar period in nm.
"""
from itertools import product
import numpy as np
import scipy.sparse as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import spsolve

a_long, a_short, a_sub = 5.24, 5.06, 5.11


def long_fraction(long, short, substrate):
    return (substrate - short) / (long - short)


f_match = long_fraction(a_long, a_short, a_sub)

# Integer search for the smallest exactly matching stack (units 0.01 angstrom)
L, S, B = (round(100 * a) for a in (a_long, a_short, a_sub))
n_long, n_short = next(
    (i, n - i) for n in range(2, 60) for i in range(1, n)
    if i * L + (n - i) * S == n * B)
n_cells = n_long + n_short
assert abs(n_long / n_cells - f_match) < 1e-12


def misregistry(long_cells, short_cells, repeats):
    """Film cell edge minus substrate cell edge, for freely stacked cells."""
    cells = np.array(([a_long] * long_cells + [a_short] * short_cells) * repeats)
    return np.cumsum(cells) - a_sub * np.arange(1, len(cells) + 1)


walk = misregistry(n_long, n_short, 10)
half_walk = misregistry(n_cells // 2, n_cells // 2, 10)
assert np.max(np.abs(walk[n_cells - 1::n_cells])) < 1e-9
assert abs(half_walk[-1]) > 5 * np.max(np.abs(walk))

# Length fraction: formula against the explicitly added lengths
length_fraction = f_match * a_long / a_sub
long_length = sum([a_long] * n_long)
short_length = sum([a_short] * n_short)
assert abs(length_fraction - long_length / (long_length + short_length)) < 1e-12

# Elastic model, rough typical stiffness
young_GPa, poisson = 200.0, 0.3
M_GPa = young_GPa / (1 - poisson**2)
G_GPa = young_GPa / (2 * (1 + poisson))
e_long, e_short = a_long / a_sub - 1, a_short / a_sub - 1
period = n_cells * a_sub * constants.angstrom / constants.nano
thickness, thick_film = 10.0, 50.0
harmonics = np.arange(1, 2001)


def energy_series(f, h):
    """Thickness-averaged energy density divided by M/2."""
    q = 2 * np.pi * h / period * np.sqrt(M_GPa / G_GPa)
    mean = f * e_long + (1 - f) * e_short
    weight = 2 * (np.sin(np.pi * harmonics * f) / (np.pi * harmonics))**2
    relax = np.tanh(q * harmonics) / (q * harmonics)
    return mean**2 + (e_long - e_short)**2 * np.sum(weight * relax)


def energy_grid(long_cells, h, per_cell=6, nz=150):
    """Same energy from direct minimization on a two-dimensional grid."""
    nx = n_cells * per_cell
    dx, dz = period / nx, h / nz
    strain = np.full(nx, e_short)
    strain[:long_cells * per_cell] = e_long
    dif_x = sp.lil_matrix((nx, nx))
    for i in range(nx):
        dif_x[i, i] = -1 / dx
        dif_x[i, (i + 1) % nx] = 1 / dx
    dif_x = dif_x.tocsr()
    dif_z = sp.diags([np.ones(nz), -np.ones(nz - 1)], [0, -1]) / dz
    layer = np.ones(nz)
    layer[-1] = 0.5
    matrix = (sp.kron(sp.diags(layer), dif_x.T @ dif_x)
              + G_GPa / M_GPa * sp.kron(dif_z.T @ dif_z, sp.eye(nx)))
    load = np.kron(layer, dif_x.T @ strain)
    u = spsolve(matrix.tocsc(), load)
    clamped = (layer.sum() + 0.5) * np.sum(strain**2)
    return (clamped - load @ u) / (nx * nz)


counts = np.array([n_long - 1, n_long, n_long + 1])
grid = np.array([energy_grid(int(c), thickness) for c in counts])
series = np.array([energy_series(c / n_cells, thickness) for c in counts])
# Finite grid spacing leaves an error below about one percent
assert np.allclose(grid, series, rtol=0.015)


def best_fraction(h):
    return minimize_scalar(lambda f: 1e4 * energy_series(f, h),
                           bounds=(0.02, 0.7), method="bounded",
                           options={"xatol": 1e-8}).x


f_best, f_best_thick = best_fraction(thickness), best_fraction(thick_film)
parabola = np.polyfit(counts / n_cells, grid * 1e4, 2)
assert abs(-parabola[1] / (2 * parabola[0]) - f_best) < 0.003
assert abs(f_best_thick - f_match) < 0.3 * abs(f_best - f_match)
assert abs(best_fraction(5000.0) - f_match) < 2e-4

# Very thin film: each cell is clamped separately, and the matched mix stores
# more energy than the all-short film
clamped_mix = f_match * e_long**2 + (1 - f_match) * e_short**2
assert abs(energy_series(f_match, 1e-4) / clamped_mix - 1) < 2e-3
assert energy_series(f_match, 1e-4) > energy_series(0.0, 1e-4)
to_MJ = 0.5 * M_GPa * constants.giga / constants.mega
w_short = to_MJ * energy_series(0.0, thickness)
w_match = to_MJ * energy_series(f_match, thickness)
w_clamped = to_MJ * clamped_mix
assert w_match < w_short < w_clamped

# Rounding of all three lengths
half_digit = 0.005
corners = [long_fraction(a_long + i * half_digit, a_short + j * half_digit,
                         a_sub + k * half_digit)
           for i, j, k in product((-1, 1), repeat=3)]
assert min(corners) < f_match < max(corners)

# Tilt between lamellae that share a diagonal twin wall
tilt = 2 * np.arctan(a_long / a_short) - np.pi / 2
assert abs((a_long + 1j * a_short) * np.exp(1j * tilt)
           - (a_short + 1j * a_long)) < 1e-12
f_tilt = brentq(lambda f: abs(f * a_long * np.exp(1j * tilt)
                              + (1 - f) * a_short) - a_sub, 0, 1)
tilt_estimate = (f_match * (1 - f_match) * a_long * a_short * tilt**2
                 / (2 * a_sub * (a_long - a_short)))
assert abs((f_tilt - f_match) / tilt_estimate - 1) < 0.05

# Fraction set at a higher temperature, rough expansion coefficients
alpha_film, alpha_sub, heating = 6e-6, 10e-6, 500.0
grow_film, grow_sub = 1 + alpha_film * heating, 1 + alpha_sub * heating
f_hot = brentq(lambda f: (f * a_long + (1 - f) * a_short) * grow_film
               - a_sub * grow_sub, 0, 1)
hot_estimate = a_sub * (alpha_sub - alpha_film) * heating / (a_long - a_short)
assert abs((f_hot - f_match) / hot_estimate - 1) < 0.05
frozen_strain = (f_hot * a_long + (1 - f_hot) * a_short) / a_sub - 1

print(f"Long repeat: {a_long:.2f} angstrom")
print(f"Short repeat: {a_short:.2f} angstrom")
print(f"Substrate repeat: {a_sub:.2f} angstrom")
print(f"Substrate minus short: {a_sub - a_short:.2f} angstrom")
print(f"Long minus short: {a_long - a_short:.2f} angstrom")
print(f"Long minus substrate: {a_long - a_sub:.2f} angstrom")
print(f"Matching cell fraction: {100 * f_match:.2f} %")
print(f"Matching length fraction: {100 * length_fraction:.2f} %")
print(f"Smallest exact stack: {n_long} long + {n_short} short cells")
print(f"Length of long cells in stack: {long_length:.2f} angstrom")
print(f"Length of short cells in stack: {short_length:.2f} angstrom")
print(f"Length of {n_cells} substrate repeats: {n_cells * a_sub:.2f} angstrom")
print(f"Largest misregistry, matched: {np.max(np.abs(walk)):.2f} angstrom")
print(f"Drift per {n_cells} cells, equal mix: {half_walk[n_cells-1]:.2f} angstrom")
print(f"Drift after 10 stacks, equal mix: {half_walk[-1]:.2f} angstrom")
print(f"Stress-free strain, long: {100 * e_long:.3f} %")
print(f"Stress-free strain, short: {100 * e_short:.3f} %")
print(f"Young modulus (rough): {young_GPa:.0f} GPa")
print(f"Poisson ratio (rough): {poisson:.1f}")
print(f"Modulus M: {M_GPa:.1f} GPa")
print(f"Shear modulus G: {G_GPa:.1f} GPa")
print(f"Lamellar period: {period:.3f} nm")
print(f"Film thickness: {thickness:.0f} nm")
q_film = 2 * np.pi * thickness / period * np.sqrt(M_GPa / G_GPa)
print(f"Relaxation parameter q: {q_film:.2f}")
print(f"Energy, all short: {w_short:.2f} MJ/m3")
print(f"Energy, matched lamellae: {w_match:.2f} MJ/m3")
print(f"Same on the grid: {to_MJ * grid[1]:.2f} MJ/m3")
print(f"Energy, matched mix, cells clamped: {w_clamped:.2f} MJ/m3")
print(f"Energy-minimum fraction, {thickness:.0f} nm film: {100*f_best:.2f} %")
print(f"Energy-minimum fraction, {thick_film:.0f} nm film: {100*f_best_thick:.2f} %")
print(f"Rounding of each length: +/- {half_digit:.3f} angstrom")
print(f"Lowest fraction from rounding: {100 * min(corners):.1f} %")
print(f"Highest fraction from rounding: {100 * max(corners):.1f} %")
print(f"Tilt between lamellae: {np.degrees(tilt):.2f} degree")
print(f"Fraction with tilt: {100 * f_tilt:.2f} %")
print(f"Film expansion (rough): {alpha_film * 1e6:.0f} x 1e-6 /K")
print(f"Substrate expansion (rough): {alpha_sub * 1e6:.0f} x 1e-6 /K")
print(f"Formation above use temperature: {heating:.0f} K")
print(f"Fraction matched when hot: {100 * f_hot:.2f} %")
print(f"Mean mismatch if frozen in: {100 * frozen_strain:.3f} %")
print("OK")
```

Printed output:

```
Long repeat: 5.24 angstrom
Short repeat: 5.06 angstrom
Substrate repeat: 5.11 angstrom
Substrate minus short: 0.05 angstrom
Long minus short: 0.18 angstrom
Long minus substrate: 0.13 angstrom
Matching cell fraction: 27.78 %
Matching length fraction: 28.48 %
Smallest exact stack: 5 long + 13 short cells
Length of long cells in stack: 26.20 angstrom
Length of short cells in stack: 65.78 angstrom
Length of 18 substrate repeats: 91.98 angstrom
Largest misregistry, matched: 0.65 angstrom
Drift per 18 cells, equal mix: 0.72 angstrom
Drift after 10 stacks, equal mix: 7.20 angstrom
Stress-free strain, long: 2.544 %
Stress-free strain, short: -0.978 %
Young modulus (rough): 200 GPa
Poisson ratio (rough): 0.3
Modulus M: 219.8 GPa
Shear modulus G: 76.9 GPa
Lamellar period: 9.198 nm
Film thickness: 10 nm
Relaxation parameter q: 11.55
Energy, all short: 10.52 MJ/m3
Energy, matched lamellae: 1.76 MJ/m3
Same on the grid: 1.76 MJ/m3
Energy, matched mix, cells clamped: 27.35 MJ/m3
Energy-minimum fraction, 10 nm film: 25.27 %
Energy-minimum fraction, 50 nm film: 27.30 %
Rounding of each length: +/- 0.005 angstrom
Lowest fraction from rounding: 22.2 %
Highest fraction from rounding: 33.3 %
Tilt between lamellae: 2.00 degree
Fraction with tilt: 28.13 %
Film expansion (rough): 6 x 1e-6 /K
Substrate expansion (rough): 10 x 1e-6 /K
Formation above use temperature: 500 K
Fraction matched when hot: 33.44 %
Mean mismatch if frozen in: 0.199 %
OK
```
